Response of a quasi-ballistic SiGe base: what moves the collector current and the transit time?

The question

An npn transistor has a SiGe base of width W = 15 nm with constant Ge fraction and uniform doping. It runs at T = 300 K with a base-emitter voltage V_BE = 0.8 V. How do the collector current density J_C and the base transit time τ_B respond when one of the following is changed and the rest is held?

(a) The base is thinned to 7.5 nm.
(b) The mean free path is halved.
(c) The Ge fraction is raised, still constant across the base, so that the gap narrows.
(d) The temperature rises to 350 K at fixed V_BE.
(e) The collector edge sends part of the arriving electrons back.

A last part turns the question round: which base width halves τ_B?

Premises and conventions

The base extends from x = 0 at the emitter side to x = W at the collector side. J_C is the magnitude of the electron current density and is positive when electrons flow toward +x. V_BE is positive in forward bias, and q is the positive elementary charge.

Uniform composition and doping give a flat conduction-band edge, so no field acts on the electrons in the base. This edge is taken as the highest point of the barrier between emitter and base. Electrons are nondegenerate, and recombination in the base is left out of the model.

The electrons are sorted into two streams. F₊(x) and F₋(x) are the numbers crossing unit area per unit time toward +x and toward −x, both counted positive. Each stream has the velocity distribution of half a Maxwellian at temperature T. The mean free path λ is defined by backscattering: in a slice dx, a fraction dx/λ of either stream is turned into the other. It is taken as independent of energy and temperature.

The model parameters are assumed: λ = 20 nm, an isotropic effective mass m* of 0.3 free-electron masses, an equilibrium electron density in the base n₀ = 500 cm⁻³ at 300 K, and an acceptor density N_A = 10¹⁹ cm⁻³, fully ionised. The numbers below are therefore results of this model base.

From fluxes to current

In a full Maxwellian of density n, the flux toward one side is n v_R, with

v_R = √(kT/(2π m*)).

Half of the electrons carry that flux, so the mean velocity along x within one stream is 2v_R. The density at any point is therefore

n = (F₊ + F₋)/(2v_R).

In a slice dx the forward stream loses F₊dx/λ and gains F₋dx/λ. The backward stream is followed toward −x in the same way. Both balances give the same slope:

dF₊/dx = dF₋/dx = −(F₊ − F₋)/λ.

The net flux F = F₊ − F₋ is thus constant, and each stream falls linearly toward the collector. The density slope is dn/dx = −F/(λv_R), which is Fick's law with

D_n = λ v_R.

Two boundary conditions fix the solution. The emitter injects the one-sided flux of a population in equilibrium with it, F₊(0) = n_E v_R, where n_E = n₀ exp(qV_BE/kT). The absorbing collector returns nothing, F₋(W) = 0. Hence

F₊(x) = F [1 + (W − x)/λ],
F₋(x) = F (W − x)/λ.

Setting x = 0 in the first line gives F = n_E v_R/(1 + W/λ), or

J_C = q n₀ exp(qV_BE/kT) / (W/D_n + 1/v_R).

From fluxes to transit time

The transit time is defined as the number of electrons stored per unit area divided by the net flux. Integrating n over the base gives

τ_B = W²/(2D_n) + W/(2v_R).

Multiplying the two results gives the stored charge per unit area:

J_C τ_B = q n_E W/2.

Neither λ nor v_R appears. The reason lies in the density profile: it is linear, and its end values n(0) and n(W) add up to n_E. In the model base they are 0.714 n_E and 0.286 n_E, so the mean is n_E/2. In this field-free base with an absorbing collector, a change in λ or v_R at fixed n_E and W therefore changes J_C and τ_B by reciprocal factors.

A tool for predictions: two shares

The denominator of J_C has a scattering term W/D_n and an injection term 1/v_R. The first makes up the share

s = W/(W + λ)

of the sum, and the second makes up 1 − s. The same shares divide τ_B between W²/(2D_n) and W/(2v_R), because the two terms of τ_B are those of the denominator multiplied by W/2. To predict a response, scale each share by the factor that its term acquires, then add. With the terms of τ_B, the sum is the factor of τ_B. With the terms of the denominator, the sum is the factor of the denominator, and J_C at fixed n_E changes by its reciprocal.

The starting point

The model base has v_R = 4.91 × 10⁶ cm/s and D_n = 9.82 cm²/s. The scattering share is s = 0.429, so the injection term is the larger one. The formulas give

J_C = 6180 A/cm²,
τ_B = 0.267 ps.

The diffusion term alone would give q n_E D_n/W = 1.44 × 10⁴ A/cm². This exceeds q n_E v_R = 1.08 × 10⁴ A/cm², the whole current that the emitter injects. The term 1/v_R removes this contradiction.

(a) A thinner base: 15 nm to 7.5 nm

Reasoning. Halving W halves the scattering term of the current and leaves the injection term as it was. J_C must rise, but by less than a factor of 2. In the transit time, one term falls to a quarter and the other to a half, so τ_B must fall to a value between these fractions. The stored charge is proportional to W and must halve.

Calculation. The shares give

J_C factor = 1/(s/2 + 1 − s) = 1.27,
τ_B factor = s/4 + (1 − s)/2 = 0.393.

The new values are J_C = 7870 A/cm² and τ_B = 0.105 ps. The product of the factors is 0.500, as the stored charge requires. Thinning this base shortens the transit time by a larger factor than it raises the current.

(b) More scattering: λ from 20 nm to 10 nm

Reasoning. The mean free path is set to an assumed 10 nm while n₀ is held. D_n halves and the scattering terms double, but the injection terms do not change. J_C must fall, though not as far as to one half. Since n_E and W are fixed, the stored charge stays the same, and τ_B must rise by the reciprocal factor.

Calculation.

J_C factor = 1/(2s + 1 − s) = 1/(1 + s) = 0.700,
τ_B factor = 1 + s = 1.43.

The current becomes 4330 A/cm² and the transit time 0.382 ps. Had the extra scattering come from a higher acceptor density, n₀ would have fallen as well. That would lower J_C further without entering τ_B, because n₀ does not occur in the transit time.

(c) More germanium at constant fraction: a narrower gap

Reasoning. Let the added Ge narrow the gap by an assumed ΔE = 20 meV, with λ, m*, the densities of states and the acceptor density held. The fraction is still constant across the base, so the band edge stays flat and no drift field arises. The narrower gap raises n₀ by exp(ΔE/kT). J_C must rise by this factor. The transit time has no reason to change: there are more electrons in the base, but the flux grows in the same proportion.

Calculation.

J_C factor = exp(ΔE/kT) = 2.17,
τ_B factor = 1.

The current becomes 1.34 × 10⁴ A/cm², and τ_B stays at 0.267 ps. The stored charge grows by the same factor as the current. In this model, a uniform gap reduction buys current and leaves the transit time alone.

(d) A warmer base: 300 K to 350 K

Reasoning. Start with τ_B. Both of its terms contain 1/v_R, since D_n = λv_R and λ is held. With v_R proportional to √T, the transit time must fall as 1/√T, whatever the share s.

The current needs more care, because n_E depends on temperature in two opposing ways. At fixed V_BE the factor exp(qV_BE/kT) falls on heating. The equilibrium density rises, however, since

n₀ = (N_c N_v/N_A) exp(−E_g/kT),

where the effective densities of states N_c and N_v each vary as T^(3/2). The gap is assumed to be E_g = 1.0 eV at both temperatures. Together the exponentials give exp[−(E_g − qV_BE)/kT]. As E_g exceeds qV_BE, this grows with T, and J_C must rise. The powers of T act in the same direction: T³ from the densities of states and T^(1/2) from v_R.

Calculation. With T₁ = 300 K and T₂ = 350 K,

J_C factor = (T₂/T₁)^(7/2) exp[((E_g − qV_BE)/k)(1/T₁ − 1/T₂)] = 5.18,
τ_B factor = √(T₁/T₂) = 0.926.

The results are J_C = 3.20 × 10⁴ A/cm² and τ_B = 0.247 ps. The change in v_R accounts for a factor of 1.08 in the current; the rest comes from n_E.

If the circuit holds J_C at its original value instead, V_BE must drop by

(kT₂/q) ln(J_C factor) = 49.6 mV.

The transit time is still 0.247 ps, because V_BE does not enter it.

In cases (a) to (d), n_E stays below one hundredth of the acceptor density. The injected electrons are thus few compared with the holes.

(e) A collector edge that reflects

Reasoning. Now a fraction r of the electrons arriving at x = W returns to the base, again with the velocity distribution of half a Maxwellian. J_C must fall, since fewer arriving electrons leave. The returned electrons also add to the population, so τ_B must rise. This time the two factors need not be reciprocal: the rule for the stored charge was derived with F₋(W) = 0, which no longer holds.

Calculation. The boundary condition is F₋(W) = rF₊(W). Since F = (1 − r)F₊(W), the streams at the collector edge are

F₊(W) = F/(1 − r),
F₋(W) = rF/(1 − r).

Toward the emitter each grows by F(W − x)/λ, as before. The condition F₊(0) = n_E v_R then gives

J_C = q n_E / [W/D_n + 1/((1 − r)v_R)],

and integrating the density gives

τ_B = W²/(2D_n) + [(1 + r)/(1 − r)] W/(2v_R).

Reflection leaves the scattering terms alone and enlarges the injection terms. For an assumed r = 0.2,

J_C factor = 1/[s + (1 − s)/(1 − r)] = 0.875,
τ_B factor = s + (1 − s)(1 + r)/(1 − r) = 1.29.

The current becomes 5410 A/cm² and the transit time 0.344 ps. The stored charge rises by a factor of 1.12. This distinguishes reflection from the shorter mean free path in (b): both lower J_C and raise τ_B, but the shorter mean free path leaves the stored charge unchanged.

The reverse question: which width halves τ_B?

Reasoning. Return to the absorbing collector and the original parameters. If τ_B were proportional to W², the width would have to shrink to W/√2 = 10.6 nm. If it were proportional to W, the answer would be W/2 = 7.50 nm. The transit time contains both terms, so the required width W_h lies between these values.

Calculation. Since τ_B is proportional to W(W + λ), the condition reads

W_h(W_h + λ) = W(W + λ)/2.

Its positive solution is

W_h = ½ [√(λ² + 2W(W + λ)) − λ] = 9.04 nm.

The current rises by the factor (W + λ)/(W_h + λ) = 1.21.

Summary of the responses

Factors relative to the starting point, in the order J_C, τ_B, stored charge:

(a) W halved: 1.27, 0.393, 0.500
(b) λ halved: 0.700, 1.43, 1.00
(c) gap narrowed by 20 meV: 2.17, 1.00, 2.17
(d) T raised to 350 K at fixed V_BE: 5.18, 0.926, 4.80
(e) collector reflection r = 0.2: 0.875, 1.29, 1.12

The pattern follows from where each quantity enters. A change in n_E alone acts on J_C and not on τ_B. A change in λ acts on both in reciprocal fashion, and its effect is set by the scattering share s. A change in W acts on J_C through the scattering term, but on τ_B through both terms.